# Homogeneous coercive field of a uniaxial ferroelectric with quartic Landau energy

Let \(P\) be the polarization of a ferroelectric along its polar axis and \(E\) the macroscopic electric field inside the material along the same axis. The energy density of a uniform state is taken as

\[
f(P)=\frac a2P^2+\frac b4P^4,\qquad a<0,\quad b>0 .
\]

Here \(P\) is the whole polarization, so that the electric displacement is \(D=\varepsilon_0E+P\). The quadratic coefficient means \(a\), the number that multiplies \(P^2/2\). The coefficients belong to a given temperature and a given mechanical state, such as a film clamped to its substrate. At fixed \(E\) the stable and metastable states are the local minima of

\[
G(P)=f(P)-EP ,
\]

where \(-EP\) accounts for the work done by the source of the field. The homogeneous coercive field \(E_c\) is the field at which a uniform state polarized against the field ceases to be a minimum. The field is assumed to change so slowly that the polarization stays in its minimum for as long as there is one. Thermal escape, domains, defects and rotation of the polarization are left out at first.

At zero field the stationary states obey

\[
f'(P)=aP+bP^3=P(a+bP^2)=0 ,
\]

so \(P=0\) or \(P=\pm P_s\), with

\[
P_s=\sqrt{\frac{|a|}{b}} .
\]

The curvature is \(f''(P)=a+3bP^2\). At \(P=0\) it equals \(a<0\), a maximum. At \(\pm P_s\), where \(bP_s^2=|a|\), it equals \(-|a|+3|a|=2|a|\), so these are minima. Their depth below the unpolarized state is

\[
U_0=f(0)-f(P_s)=\frac{|a|}2P_s^2-\frac b4P_s^4
=\frac{|a|}2P_s^2-\frac{|a|}4P_s^2=\frac{|a|P_s^2}{4}.
\]

In a field, \(G'(P)=0\) gives the equation of state

\[
E=aP+bP^3 ,
\]

and a minimum requires \(a+3bP^2>0\). With \(p=P/P_s\), the first term is \(-|a|P_sp\) and the second is \(bP_s^3p^3=|a|P_sp^3\). Hence

\[
\frac{E}{|a|P_s}=p^3-p,\qquad G''=|a|(3p^2-1).
\]

Start with the film polarized at \(p=1\) and make \(E\) increasingly negative. Since the derivative of \(p^3-p\) is \(3p^2-1\), which is positive for \(p>1/\sqrt3\), lowering \(E\) lowers \(p\) continuously from 1 towards \(1/\sqrt3\). There the curvature vanishes, and the field is

\[
\frac{E}{|a|P_s}=\frac1{3\sqrt3}-\frac1{\sqrt3}
=\frac{1-3}{3\sqrt3}=-\frac{2}{3\sqrt3}.
\]

Its magnitude is the coercive field,

\[
\boxed{E_c=\frac{2|a|P_s}{3\sqrt3}=\frac{2|a|^{3/2}}{3\sqrt{3b}}}
\]

where the second form follows from \(P_s=\sqrt{|a|/b}\).

It remains to show that the state really leaves this point and where it goes. At \(E=-E_c\) the equation of state factorizes:

\[
p^3-p+\frac2{3\sqrt3}
=\left(p-\frac1{\sqrt3}\right)^2\left(p+\frac2{\sqrt3}\right).
\]

To check this, expand the square as \(p^2-2p/\sqrt3+1/3\). Multiplication by the last factor gives \(p^3\), a \(p^2\) term \((2/\sqrt3-2/\sqrt3)p^2=0\), a linear term \((1/3-4/3)p=-p\), and the constant \(2/(3\sqrt3)\). The double root is the metastable minimum merged with the maximum that separated it from the other well. It is an inflection point of \(G\), because \(G'''=6bP\) is not zero there. The other root, \(p=-2/\sqrt3\), has \(3p^2-1=3>0\) and is a minimum. For a still stronger negative field no stationary state with \(p>0\) is left, since the least value of \(p^3-p\) for positive \(p\) is \(-2/(3\sqrt3)\). The polarization therefore passes through zero and reverses. This is why the limit of metastability is also the coercive field of the slow uniform loop. The symmetry \(P\to-P\), \(E\to-E\) gives the opposite branch.

The result also has a simple geometrical meaning. Since \(E=f'(P)\), the coercive field is the steepest slope of the energy curve between a well and the central maximum. The mean slope over that interval is \(U_0/P_s\). Substituting \(|a|P_s=4U_0/P_s\) gives

\[
E_c=\frac{8U_0}{3\sqrt3\,P_s},
\]

which does not depend on how the coefficients are named. If the energy is written \(f=\alpha P^2+\beta P^4\), then \(a=2\alpha\), \(b=4\beta\), and \(E_c=4|\alpha|P_s/(3\sqrt3)\). The prefactor 2 thus belongs to the convention with \(a/2\). As a test, energy curves were sampled and the field at which the positive well disappears was found by bisection. In reduced units the pairs \((-1,1)\), \((-0.3,2)\) and \((-5,0.7)\) were used, first as \((a,b)\) and then as \((\alpha,\beta)\). In each case the field agreed with the corresponding formula to within one part in \(10^6\).

Close to the limit, write \(|E|=(1-\delta)E_c\) and \(p=1/\sqrt3+u\), with \(\delta\) and \(u\) small. Expanding the cubic about its minimum gives

\[
p^3-p=-\frac2{3\sqrt3}+\sqrt3\,u^2+u^3 .
\]

To leading order \(\sqrt3\,u^2=2\delta/(3\sqrt3)\), so

\[
u=\frac{\sqrt{2\delta}}3,\qquad
G''\simeq2\sqrt3\,|a|u=2|a|\sqrt{\frac{2\delta}{3}} .
\]

The restoring stiffness vanishes as a square root, and the susceptibility \(1/G''\) of the metastable state diverges. At zero field the same quantity is finite and gives access to \(a\). Differentiating the equation of state at \(P_s\),

\[
\varepsilon_0\chi=\frac{dP}{dE}=\frac1{a+3bP_s^2}=\frac1{2|a|},
\qquad
E_c=\frac{P_s}{3\sqrt3\,\varepsilon_0\chi}.
\]

Straight-line extrapolation of this small-signal response would bring the polarization to zero at \(P_s/(\varepsilon_0\chi)\). The instability comes at \(1/(3\sqrt3)\approx0.19\) of that field, because the well softens as it is tilted.

For an example, take a 10 nm perovskite-oxide film polarized out of plane in a memory capacitor, with the rough round values \(P_s=20\) uC/cm², \(\chi=100\) and a temperature of 300 K. The quartic energy with \(b>0\) is an assumption about the clamped film. In SI units \(P_s=0.200\) C/m², and

\[
|a|=\frac1{2\varepsilon_0\chi}=5.647\times10^8\ \mathrm{m/F},
\qquad
b=\frac{|a|}{P_s^2}=1.412\times10^{10}\ \mathrm{m^5/(C^2\,F)} .
\]

The coercive field follows as

\[
E_c=\frac{2(5.647\times10^8)(0.200)}{3\sqrt3}\ \mathrm{V/m}
=0.435\ \mathrm{MV/cm}=43.5\ \mathrm{MV/m}.
\]

Across 10 nm this is 0.435 V. The film loses stability at \(20/\sqrt3=11.5\) uC/cm² and lands at \(-2(20)/\sqrt3=-23.1\) uC/cm². The final magnitude exceeds \(P_s\) because the field is still applied. When it is removed, the polarization relaxes to \(-P_s\).

The first assumption to examine is uniformity. Let lateral variations cost an energy density \((g/2)|\nabla P|^2\), with \(g>0\). A small wave \(\eta(\mathbf r)=A\cos(\mathbf q\cdot\mathbf r)\), with \(\mathbf q\) perpendicular to the polar axis, creates no bound charge inside the film, and the electrodes are taken to screen the charge on its faces perfectly. Averaged over a period, its second-order energy is

\[
\Delta G=\frac{A^2}{4}\left(a+3bP^2+gq^2\right).
\]

The gradient term adds stiffness, so the uniform mode \(q=0\) softens first, and small lateral ripples do not lower \(E_c\) in this model. This was tested with overdamped dynamics on a line of 200 points, started at \(p=1\) with random noise of standard deviation 0.05. At \(0.98E_c\) the whole line stayed in the positive well, with mean \(p=0.643\). The square-root law gives \(1/\sqrt3+\sqrt{0.04}/3=0.644\). At \(1.02E_c\) the whole line reversed, to a mean of \(-1.157\).

A large local fluctuation is a different matter. Consider a cylinder of lowered or reversed polarization running through a film of thickness \(d\) between perfectly screening electrodes. With lengths in units of \(\ell=\sqrt{g/|a|}\) and \(h=|E|/(|a|P_s)\), the energy needed to form it is

\[
U=d\,gP_s^2\,u_n,\qquad
u_n=\int\left[\tfrac12|\nabla p|^2+w(p)-w(p_m)\right]d^2r,
\]

\[
w(p)=-\frac{p^2}2+\frac{p^4}4+hp ,
\]

where \(p_m\) is the metastable polarization. The prefactor arises because the energy density scales as \(|a|P_s^2\) and the area as \(\ell^2=g/|a|\). The critical nucleus makes \(u_n\) stationary, so its radial profile obeys

\[
p''+\frac{p'}r=-p+p^3+h,\qquad p'(0)=0,\quad p(\infty)=p_m .
\]

Stretching the profile by a factor \(\lambda\) leaves the gradient integral unchanged in two dimensions, since the area grows as \(\lambda^2\) and \(|\nabla p|^2\) falls as \(\lambda^{-2}\). The integral of \(w(p)-w(p_m)\) grows as \(\lambda^2\). Stationarity at \(\lambda=1\) therefore requires that integral to vanish. The computed profiles satisfy this to within 0.2% of the gradient energy.

For a rough \(g=1.0\times10^{-10}\) m³/F, the profile at \(0.5E_c\) has \(u_n=5.71\). Its barrier is

\[
U=(10^{-8})(10^{-10})(0.200)^2(5.71)\ \mathrm J=1.4\ \mathrm{eV},
\]

or 55 \(kT\). At \(0.7E_c\) the barrier is 0.70 eV, or 27 \(kT\), and at \(0.9E_c\) it is 0.20 eV, or 7.6 \(kT\). With a rough attempt time of 1 ps, the estimate \((1\ \mathrm{ps})\exp(U/kT)\) gives a waiting time per site of about \(10^{12}\) s, 0.5 s and 2 ns respectively. Many independent sites shorten the wait in proportion to their number. Even a defect-free film at 300 K would thus reverse below \(E_c\) in a slow measurement. The numbers are estimates: \(\ell=0.42\) nm is close to a lattice spacing, where a continuum description is doubtful, and other nucleus shapes were not examined. For uniform thermal reversal only the zero-field barrier was computed: a 10 nm cube has to cross \(U_0\) times its volume, 35 eV. This is not directly comparable with the nucleus barriers above, which belong to nonzero fields.

Imperfect electrodes change the result even when the film stays uniform. Let the voltage lost in the two screening regions be \(Ds/\varepsilon_0\), which defines their total effective length \(s\). For an applied voltage \(V\),

\[
V=Ed+\frac{(\varepsilon_0E+P)s}{\varepsilon_0}
=E(d+s)+\frac{Ps}{\varepsilon_0}.
\]

Solving for the field in the film gives

\[
E=\frac V{d+s}-\frac{Ps}{\varepsilon_0(d+s)} .
\]

The second term opposes the polarization. Setting \(E=aP+bP^3\) and moving this term to the other side gives

\[
\frac V{d+s}=a'P+bP^3,\qquad
a'=a+\frac{s}{\varepsilon_0(d+s)} .
\]

At fixed voltage the force that drives \(P\) is \(E-f'(P)\), so the stiffness is \(a'+3bP^2\). The earlier derivation therefore applies with \(a\) replaced by \(a'\), as long as \(a'<0\):

\[
V_c=(d+s)\frac{2|a'|^{3/2}}{3\sqrt{3b}} .
\]

Since \(1/\varepsilon_0=2\chi|a|\), a rough total \(s=0.020\) nm gives

\[
\frac{a'}a=1-\frac{2\chi s}{d+s}
=1-\frac{200(0.020)}{10.02}=0.601 .
\]

The polarization left at zero voltage falls to \(20\sqrt{0.601}=15.5\) uC/cm², and the coercive voltage falls to 0.203 V, which is 0.47 of the ideal value. A length far below an atomic spacing matters because it is multiplied by \(2\chi\). For the same reason the result is very sensitive to this rough input: the same formulas give 0.72 of the ideal voltage for \(s=0.010\) nm and 0.09 for \(s=0.040\) nm, and \(a'\) is almost zero for \(s=0.050\) nm. With \(s\) and \(\chi\) fixed, \(a'\) reaches zero at \(d=(2\chi-1)s\approx4\) nm. Below that thickness this model has no uniform polarized state at zero voltage. The voltage \(V_c\) and this thickness are limits for uniform changes of \(P\) only. With imperfect screening, lateral modulations can weaken the depolarizing field and make the film unstable earlier, a possibility not examined here.

The shape of the energy matters as well. Suppose that \(P_s\) and \(\chi\) are held fixed but the quartic term is replaced by a sixth-order one, \(f=a_6P^2/2+cP^6/6\), with \(a_6<0<c\). Then \(cP_s^4=|a_6|\), and the stiffness at \(P_s\) is \(-|a_6|+5|a_6|=4|a_6|=1/(\varepsilon_0\chi)\). The equation of state becomes \(E=|a_6|P_s(p^5-p)\), whose slope vanishes at \(p=5^{-1/4}\). There

\[
|E|=|a_6|P_s\,5^{-1/4}\left(1-\frac15\right)
=\frac{5^{-5/4}P_s}{\varepsilon_0\chi},
\]

or 0.302 MV/cm, a factor 0.695 of the quartic value. This is the limit \(b=0\). A material with \(b<0\), whose transition is of first order, lies beyond it and needs its own calculation. At fixed \(P_s\) and \(\chi\) the field is then lower still: for a vanishing quadratic term, \(b<0\) and a sixth-order term, the same steps give 0.48 of the quartic value. Unclamped BaTiO\(_3\) and PbTiO\(_3\) have \(b<0\), so the quartic formula overestimates their homogeneous limit.

Temperature enters through \(a\). If \(a=(T-T_0)/(\varepsilon_0C)\) and \(b\) is constant, then \(E_c\propto(T_0-T)^{3/2}\). A rough Curie constant \(C=10^5\) K and the example's \(a\) give \(T_0=300+C/(2\chi)=800\) K, an extrapolated model parameter. Heating from 300 to 358 K multiplies the coercive field by \((442/500)^{3/2}=0.83\), giving 0.36 MV/cm. This factor belongs to the quartic model and its high \(T_0\). In a material such as bulk BaTiO\(_3\), with \(P_s\) and \(\chi\) of the same order but \(T_0\) near 390 K and \(b<0\), the field falls much faster over the same interval.

The polarization must also be stable against rotation. If a transverse component \(P_t\) has the energy \(\tfrac12(a_t+\kappa P^2)P_t^2\), its stiffness must remain positive down to \(P^2=P_s^2/3\). For \(\kappa>0\) this requires \(a_t+\kappa P_s^2/3>0\). Otherwise the film starts to rotate before the longitudinal limit, and the formula overestimates the field at which the original state becomes unstable.

Set beside real perovskite memory films, the chosen polarization and susceptibility are of a plausible size, but 10 nm is thin compared with films of order 100 nm. Measured coercive fields of such films are roughly of order 0.1 MV/cm, and soft bulk crystals can switch near 1 kV/cm. The model value is thus several times the first and several hundred times the second. Measured coercive fields generally rise as films are thinned, so the gap at 10 nm can be much smaller than this comparison suggests. The assumption that real samples break most plainly is coherent reversal: existing domain walls and defects offer easier paths, whose effect is not calculated here. The field itself is compatible with the capacitor, being 0.145 of a rough breakdown field of 3 MV/cm. For direct tunnelling through a 1 eV barrier tilted by this field, with the free-electron mass, the WKB exponent is 90, so that current is negligible. The exponent scales as the square root of the tunnelling mass and is about 50 for 0.3 electron masses. The exponent applies to electrons near the Fermi level. Leakage through defects, over the barrier or by tunnelling of thermally excited electrons is not covered by this estimate. The numerical output lists the values for the example and for the corrections that were evaluated numerically; rotation was not among them.

## Numbers as computed

```
INPUTS (rough, round)
spontaneous polarization P_s = 20.0 uC/cm2
susceptibility chi at P_s = 100 (dimensionless)
film thickness = 10.0 nm
temperature = 300 K
HOMOGENEOUS RESULT
|a| = 5.6470e+08 m/F
b = 1.4118e+10 m5/(C2 F)
well depth U0 = 35.25 meV/nm3
E_c, formula = 0.4347 MV/cm
E_c, vanishing well = 0.4347 MV/cm
E_c, converted = 43.47 MV/m
coercive voltage = 0.4347 V
P at loss of stability = 11.55 uC/cm2
P just before jump, numeric = 11.58 uC/cm2
P after jump, numeric = -23.09 uC/cm2
chi from shifted minima = 100.00 (dimensionless)
LATERAL NOISE TEST
mean P/P_s at 0.98 E_c = 0.643
mean P/P_s at 1.02 E_c = -1.157
IMPERFECT ELECTRODES
total screening length = 0.020 nm
|a| reduced to fraction = 0.6008
remanent polarization = 15.50 uC/cm2
coercive voltage = 0.2028 V
ratio to ideal voltage = 0.467
OTHER CORRECTIONS
E_c, sextic limit b=0 = 0.3021 MV/cm
ratio sextic/quartic = 0.695
Curie constant = 1.0e+05 K
temperature where a=0 = 800 K
E_c at 358 K = 0.3613 MV/cm
ratio hot/300 K = 0.831
rough breakdown field = 3.0 MV/cm
E_c/breakdown field = 0.145
tunnel barrier = 1.0 eV (free-electron mass)
WKB exponent = 90.4 (dimensionless)
THERMAL REVERSAL
thermal energy kT = 0.02585 eV
uniform 10 nm cube barrier = 35.2 eV
gradient coefficient g = 1.0e-10 m3/F
gradient length = 0.421 nm
attempt time = 1 ps per site (rough)
at 0.5 E_c: reduced barrier = 5.709
  barrier = 1.425 eV = 55.1 kT
  waiting time = 8.8e+11 s per site
at 0.7 E_c: reduced barrier = 2.797
  barrier = 0.698 eV = 27.0 kT
  waiting time = 5.4e-01 s per site
at 0.9 E_c: reduced barrier = 0.789
  barrier = 0.197 eV = 7.6 kT
  waiting time = 2.0e-09 s per site
```
